# Source exhaustion and the ballistic on-current of a two-dimensional source

## Problem

An n-channel ballistic transistor is fed by a thin source with one occupied two-dimensional subband. The source has a fixed sheet density \(n_s\), and its band bottom is held fixed. The gate lowers the channel barrier and the drain removes whatever crosses it.

(a) What is the largest current per unit width that the source can supply, if the electrons arriving at the channel are the forward-moving half of an equilibrium distribution?

(b) At what gate swing, measured from a stated off-current, does further barrier lowering stop raising the current? What source density postpones this to a given swing?

(c) Evaluate both for these round parameters, roughly typical of a thin-body In\(_{0.53}\)Ga\(_{0.47}\)As transistor: effective mass \(0.05\,m_0\), body thickness 7 nm, source doping \(6\times10^{18}\) cm\(^{-3}\), capacitance-equivalent thickness 1.2 nm, temperature 300 K, drain bias 0.5 V and off-current 100 nA/µm. Judge which neglected effects matter.

## Solution

### Conventions and source density

Energies are measured from the source band bottom. The source Fermi level is \(\mu\), and \(\eta=\mu/kT\). The band is parabolic and isotropic with mass \(m\), and \(g=2\) counts spin. Transport is along \(x\), and \(J\) is the magnitude of the current per unit width. The potential does not depend on \(y\), so \(k_y\) is conserved.

Since \(k\,dk=m\,dE/\hbar^2\), the density is

\[
n_s=\frac{g}{2\pi}\int_0^\infty \frac{k\,dk}{1+e^{(E-\mu)/kT}}
=N\int_0^\infty\frac{dE}{1+e^{(E-\mu)/kT}}
=NkT\ln(1+e^\eta),
\]

with \(N=gm/(2\pi\hbar^2)\), the density of states per area and energy.

### The forward flux

Electrons with \(k_x>0\) carry

\[
J_{\max}=\frac{qg}{4\pi^2}\int_0^\infty dk_x\,v_x\int_{-\infty}^{\infty}dk_y\,f .
\]

Two substitutions reduce this. First, \(v_x\,dk_x=dE_x/\hbar\), and we write \(E_x=kT\varepsilon\). Second, put \(\hbar^2k_y^2/2m=kT\,t\). Both signs of \(k_y\) contribute, so

\[
\int dk_y\,f=\frac{\sqrt{2mkT}}{\hbar}\int_0^\infty\frac{t^{-1/2}dt}{1+e^{t+\varepsilon-\eta}}
=\frac{\sqrt{2\pi mkT}}{\hbar}\,F_{-1/2}(\eta-\varepsilon).
\]

Here the Fermi integrals are normalized as

\[
F_j(x)=\frac{1}{\Gamma(j+1)}\int_0^\infty\frac{t^j\,dt}{1+e^{t-x}},
\]

so that \(F_j'=F_{j-1}\) and \(F_j\to e^x\) for very negative \(x\). Collecting factors and replacing \(g\) by \(2\pi\hbar^2N/m\),

\[
\frac{qg\,kT}{4\pi^2\hbar}\,\frac{\sqrt{2\pi mkT}}{\hbar}
=\frac{qNkT}{2}\sqrt{\frac{2kT}{\pi m}}\equiv J_0 .
\]

The remaining integral is \(\int_0^\infty F_{-1/2}(\eta-\varepsilon)\,d\varepsilon=F_{1/2}(\eta)\), by the derivative rule. Hence

\[
J_{\max}=J_0F_{1/2}(\eta).
\]

### Why this is a bound, and on what condition

Let \(\mathcal T(\varepsilon)\) be the transmission probability from source to drain. For coherent transport, with the drain Fermi level lower by \(qV_D\),

\[
J=J_0\int_0^\infty d\varepsilon\,\mathcal T(\varepsilon)
\left[F_{-1/2}(\eta-\varepsilon)-F_{-1/2}\!\left(\eta-\varepsilon-\frac{qV_D}{kT}\right)\right].
\]

The integral starts at zero because the source has no propagating states below its band bottom. The drain term subtracts, and \(\mathcal T\le1\), so \(J\le J_{\max}\). Tunnelling cannot evade this bound, since it merely raises \(\mathcal T\) towards one. Scattering in the channel does not evade it either: the net current through the source plane is the incident flux minus the returning flux, and the latter is not negative.

The condition lies in the incident distribution. Density alone bounds no current: a source of density \(n_s\) whose electrons drift at velocity \(v_d\) carries \(qn_sv_d\), and a parabolic band sets no limit on \(v_d\). (A nonparabolic band does: for the rough 1 eV\(^{-1}\) used below, the velocity limit corresponds to about \(5J_{\max}\).) The bound belongs to a source that stays close to equilibrium and whose band bottom does not move.

### Two limits of the bound

For a dilute source, \(F_{1/2}(\eta)\to e^\eta\) and \(n_s\to NkTe^\eta\). Then

\[
J_{\max}\to q\,\frac{n_s}{2}\sqrt{\frac{2kT}{\pi m}} .
\]

Half the electrons move forward, at the mean thermal velocity in that direction. The bound is linear in density.

For a degenerate source, \(F_{1/2}(\eta)\to 4\eta^{3/2}/(3\sqrt\pi)\). Therefore

\[
J_{\max}\to\frac{qNkT}{2}\sqrt{\frac{2kT}{\pi m}}\;\frac{4}{3\sqrt\pi}\left(\frac{\mu}{kT}\right)^{3/2}
=\frac{2qN\mu}{3\pi}\sqrt{\frac{2\mu}{m}}
=\frac{2}{3\pi}\,qn_sv_F ,
\]

because \(n_s\to N\mu\) and \(v_F=\sqrt{2\mu/m}\). As \(v_F\propto n_s^{1/2}\), the bound now grows as \(n_s^{3/2}\): added electrons are also faster.

### Current and charge at the barrier

Treat the barrier classically, with top at energy \(U\), and let the drain bias be large enough to suppress return flux. An electron crosses if \(E_x>\max(U,0)\). Integrating the same function from that limit gives

\[
J=J_0F_{1/2}\!\left(\eta-\frac{U}{kT}\right)\quad(U\ge0),\qquad
J=J_{\max}\quad(U\le0).
\]

At \(U=0\) every forward-moving source electron already crosses. A deeper channel accelerates the same electrons but receives no additional ones. Channel states between \(U\) and zero stay empty, since the source has no states at those energies and the drain supplies almost none while \(U\) stays several \(kT\) above the drain Fermi level. In the numerical case below this requires \(U\) above about \(-0.2\) eV.

To find the gate voltage we need the charge at the barrier top. A state's contribution to density is its particle flux divided by its local velocity, \(\sqrt{2kT(\varepsilon-U/kT)/m}\). Since \((J_0/q)/\sqrt{2kT/m}=NkT/(2\sqrt\pi)\),

\[
n=\frac{NkT}{2\sqrt\pi}\int_{\max(U/kT,0)}^\infty
\frac{F_{-1/2}(\eta-\varepsilon)}{\sqrt{\varepsilon-U/kT}}\,d\varepsilon .
\]

For \(U\ge0\), set \(z=\varepsilon-U/kT\) and \(x=\eta-U/kT\). Inserting the definition of \(F_{-1/2}\) and using \(w=t+z\),

\[
\int_0^\infty\frac{F_{-1/2}(x-z)}{\sqrt z}dz
=\frac1{\sqrt\pi}\int_0^\infty\frac{dw}{1+e^{w-x}}
\int_0^w\frac{dz}{\sqrt{z(w-z)}} .
\]

The inner integral is \(\pi\), so the result is \(\sqrt\pi\ln(1+e^x)\), and

\[
n=\frac{NkT}{2}\ln\!\left(1+e^{\eta-U/kT}\right)\qquad(U\ge0).
\]

This is half the equilibrium density, because the backward-moving states are empty. At exhaustion the channel therefore holds \(n_s/2\), not \(n_s\).

### The exhaustion swing

Assume an ideal gate with capacitance \(C\) per area. It lowers the barrier by \(qV_G\), while channel charge raises it by \(q^2n/C\). Subtracting the off-state values, the swing \(V\) from the off-state obeys

\[
V=\frac{U_{\rm off}-U}{q}+\frac{q(n-n_{\rm off})}{C}.
\]

Setting \(U=0\) and \(n=n_s/2\) gives the exhaustion swing

\[
V^*=\frac{U_{\rm off}}{q}+\frac{q}{C}\left(\frac{n_s}{2}-n_{\rm off}\right).
\]

In the off-state the barrier lies far above the Fermi level, so \(J_{\rm off}\approx J_0e^{\eta-U_{\rm off}/kT}\), or

\[
U_{\rm off}\approx\mu+kT\ln\frac{J_0}{J_{\rm off}} .
\]

For a degenerate source \(\mu\approx n_s/N\), and \(n_{\rm off}\) is negligible. Then

\[
qV^*\approx kT\ln\frac{J_0}{J_{\rm off}}+\frac{n_s}{N}\left(1+\frac{q^2N}{2C}\right),
\]

\[
n_s\approx N\,\frac{qV^*-kT\ln(J_0/J_{\rm off})}{1+q^2N/(2C)} .
\]

This is the source density that postpones exhaustion to \(V^*\). A dilute source instead has \(U_{\rm off}=kT\ln(J_{\max}/J_{\rm off})\), so its barrier term grows only logarithmically with density.

### How abruptly the gate loses effect

Differentiate current and swing with respect to \(U\) on the barrier side:

\[
\frac{dJ}{dU}=-\frac{J_0}{kT}F_{-1/2}\!\left(\eta-\frac U{kT}\right),\qquad
\frac{dV}{dU}=-\frac1q\left(1+\frac{C_Q}{C}\right),
\]

where \(C_Q=(q^2N/2)/(1+e^{-(\eta-U/kT)})\) comes from \(dn/dU\). Their ratio at \(U\to0^+\) is the transconductance just before exhaustion:

\[
g_m=\frac{qJ_0}{kT}\,\frac{F_{-1/2}(\eta)}{1+C_Q/C}.
\]

Beyond exhaustion the classical transconductance is zero. Thus the model predicts a kink, not a gradual levelling-off.

The charge behaves less simply. Put \(U=-kT\,d\) with small \(d>0\). The density falls below \(n_s/2\) because the electrons speed up. The difference contains \(\varepsilon^{-1/2}-(\varepsilon+d)^{-1/2}\), which is concentrated near \(\varepsilon=0\) and integrates to \(2\sqrt d\). To leading order,

\[
n\approx\frac{n_s}{2}-NkT\,F_{-1/2}(\eta)\sqrt{\frac d\pi}.
\]

In the gate equation the potential term rises as \(d\), but the charge term falls as \(\sqrt d\), which wins at small \(d\). The required gate voltage therefore first decreases as the channel sinks below the source. Over a short range below \(V^*\) the local model has more than one solution: one with a barrier, and others with no barrier and current \(J_{\max}\). A continuous upward sweep follows the barrier solution to \(V^*\). This fold is a property of the classical, local gate equation. In the numerical case below it comes from electrons with forward energies under about 0.05 eV, whose wavelengths exceed 24 nm and are comparable to the channel length. Whether it survives a wave treatment or a two-dimensional treatment of the potential is not settled here.

## Numerical case

**Source and bound.** The sheet density is \(6\times10^{18}\times7\times10^{-7}=4.2\times10^{12}\) cm\(^{-2}\), assuming full ionization. With \(N=2.089\times10^{13}\) cm\(^{-2}\)eV\(^{-1}\) and \(kT=0.02585\) eV,

\[
\frac{n_s}{NkT}=\frac{4.2\times10^{12}}{5.40\times10^{11}}=7.78 .
\]

The source is degenerate, so \(\eta\approx7.78\) and \(\mu=0.201\) eV. With \(J_0=0.1041\) mA/µm and \(F_{1/2}(\eta)=16.66\),

\[
J_{\max}=0.1041\times16.66=1.73\ \text{mA/µm}\quad(1730\ \text{A/m}).
\]

The zero-temperature formula, with \(v_F=1.19\times10^8\) cm/s, gives 1.70 mA/µm.

**Swing.** The off-state logarithm is \(\ln(0.1041/0.0001)=6.95\), so

\[
U_{\rm off}=0.201+0.02585\times6.95=0.381\ \text{eV}.
\]

The gate capacitance is 2.88 µF/cm\(^2\). The charge term is

\[
\frac{1.602\times10^{-19}\times2.1\times10^{12}}{2.88\times10^{-6}}=0.117\ \text{V},
\]

and therefore \(V^*=0.381+0.117=0.498\) V. About three quarters of the swing moves the barrier and one quarter supplies channel charge.

**Kink.** With \(F_{-1/2}(\eta)=3.12\) and \(C_Q/C=0.58\),

\[
g_m=\frac{0.1041}{0.02585}\times\frac{3.12}{1.58}=7.95\ \text{mS/µm}.
\]

The currents on either side of the threshold are:

| Gate swing | Current (mA/µm) |
|---|---:|
| \(V^*-0.10\) V | 1.01 |
| \(V^*-0.05\) V | 1.35 |
| \(V^*\) | 1.73 |
| \(V^*+0.05\) V | 1.73 |

At the last point the channel lies 0.115 eV below the source, yet it carries no more current. The fold reaches down to 0.480 V, 18 mV below \(V^*\). Multiplying this width by \(g_m\) gives 0.14 mA/µm, so the two possible currents differ there by about 8% of \(J_{\max}\).

**Density needed.** The next table holds mass, temperature, capacitance and off-current fixed. The last column scales the zero-temperature bound as \(n_s^{3/2}\).

| Exhaustion swing (V) | \(n_s\) (\(10^{12}\) cm\(^{-2}\)) | Approximate \(J_{\max}\) (mA/µm) |
|---:|---:|---:|
| 0.4 | 2.91 | 0.98 |
| 0.5 | 4.23 | 1.7 |
| 0.6 | 5.55 | 2.6 |

For the middle row, the closed estimate reads

\[
n_s\approx2.089\times10^{13}\times\frac{0.5-0.180}{1.58}
=4.23\times10^{12}\ \text{cm}^{-2}.
\]

For these parameters the closed estimate is about 1% low at 0.3 V and 6% low at 0.25 V, and it fails as \(V^*\) approaches 0.18 V, where the required source is no longer degenerate. Each further 0.1 V of useful swing costs about \(1.3\times10^{12}\) cm\(^{-2}\). This rule assumes a degenerate, parabolic, single-subband source and an ideal gate. With the rough nonparabolicity used below, the cost per 0.1 V is about 1.6 to \(1.8\times10^{12}\) cm\(^{-2}\), and the 0.5 V row needs 4.7 to \(5.2\times10^{12}\) cm\(^{-2}\).

## What the neglected effects change

**The source itself.** This is the weakest assumption. To deliver \(J_{\max}\), a source of density \(n_s\) must drift at \(J_{\max}/(qn_s)=2.6\times10^7\) cm/s, about a fifth of its Fermi velocity. That is not a small departure from equilibrium. If its distribution is displaced rigidly by this drift, the forward flux becomes \(1.57J_{\max}\). This displaced distribution still has a backward flux of \(0.57J_{\max}\) and a net current of \(J_{\max}\), so it is not self-consistent when the channel absorbs every forward electron. A larger net current implies a larger drift, which raises the forward flux further. The factor 1.57 shows the sensitivity to drift and is not a new ceiling.

A stronger exception is a neutral, ballistic source lead fed by a denser reservoir. A reservoir with the same subband must hold at least \(2n_s\), since it sends forward only half of its density. When no electrons return, the forward half alone must supply \(n_s\). The band bottom sinks until the corresponding equilibrium density is \(2n_s\), and the flux rises to \(2.79J_{\max}\), close to the degenerate factor \(2^{3/2}=2.83\). The barrier must then fall 0.40 eV below the Fermi level and the channel holds \(n_s\), so \(V^*=0.180+0.402+0.234=0.82\) V. These figures stretch the parabolic single valley beyond its range: a Fermi level 0.40 eV above the subband bottom lies above the L minima, which the rough inputs below place about 0.35 eV above it. With those L valleys, the nonparabolicity used below, or both, the flux is about 1.7 to 2.0 times the parabolic \(J_{\max}\) and \(V^*\) is about 0.67 to 0.72 V. These figures omit the second subband, which with the nonparabolic hard-wall levels below would hold about 3% of the electrons at this filling. The equilibrium bound is therefore a reference for a pinned source, not a universal ceiling.

**Wave effects.** A wave calculation used a smooth barrier 20 nm long, each edge shaped as \(\tanh(x/a)\) with edge length \(a=4\) nm. The actual top lies below the nominal height, by about 8 meV in the off-state (about 55 meV if the barrier is only 12 nm long). Lowering its nominal height from 0.1 eV to zero raises the current from 0.38 to 0.98 of \(J_{\max}\). Lowering it by up to another 0.2 eV keeps the current within about 2% of \(J_{\max}\); it peaks at about 0.99 of \(J_{\max}\) within 0.01 eV below zero. The missing 1.7% at zero barrier is reflection from the potential drop towards the drain. In the off-state, the wave current is 15% above the classical current for the same barrier top. Restoring the specified off-current needs roughly \(kT\ln1.15\), or 4 meV, of extra barrier. This figure depends on the barrier shape: the wave-to-classical ratio is 0.71 for 2 nm edges and 1.49 for 6 nm edges, so over that range the correction to the barrier is about 10 meV of either sign. Shorter barriers tunnel much more: at 12 nm length the ratio is 2.0 for 2 nm edges and 3.5 for 4 nm edges.

**Band structure.** With a rough nonparabolicity of 1 eV\(^{-1}\) and \(n_s\) held fixed, the bound falls to 0.83 of its parabolic value, or 1.43 mA/µm, if the nonparabolicity is counted from the subband bottom. Counted from the bulk band edge, with the 0.15 eV confinement energy estimated below included, it falls to 0.70, or 1.22 mA/µm. That second count overstates the effect if \(0.05\,m_0\) already includes confinement; starting from a bulk mass of \(0.041\,m_0\) gives 0.80. The Fermi level drops as well, and \(V^*\) falls from 0.50 V to 0.47 V and 0.44 V in the first two cases, and to 0.46 V in the third. A parabolic hard-wall estimate, with levels at 0.15 and 0.61 eV above the bulk band edge, puts a fraction \(6\times10^{-6}\) of \(n_s\) in the second subband. The same nonparabolicity, through \(E(1+\alpha E)=0.15\) and 0.61 eV with \(\alpha=1\) eV\(^{-1}\), moves the levels to about 0.14 and 0.43 eV. The smaller spacing raises the fraction to the order of \(10^{-3}\). Both figures assume hard walls. A finite wall of rough height 0.5 eV, as for InAlAs, narrows the spacing further and raises the fraction to roughly 1% if it bounds one side and to a few percent if it bounds both. At the parabolic Fermi level the L valleys would hold about 0.9% of \(n_s\), using a rough bulk offset of 0.5 eV, a rough mass of \(0.25\,m_0\) and a spin-valley degeneracy of 8, and ignoring their own confinement. Nonparabolicity lowers the Fermi level from 0.35 to about 0.28 eV above the bulk edge, which brings this share below 0.1% (about 0.3% if the bulk mass is \(0.041\,m_0\)). Their share grows as the source is filled further, so the 0.6 V row is less secure than the others.

**Gate and source resistance.** Suppose the gate moves the uncharged barrier by a fraction 0.85 of its voltage, with the gate capacitance unchanged. The barrier term is divided by that fraction, while the charge term stays the same:

\[
V^*=\frac{0.381}{0.85}+0.117=0.565\ \text{V}.
\]

A 20 nm source section with a rough mobility of 2000 cm\(^2\)/Vs would drop 26 mV at \(J_{\max}\) if it conducted diffusively. That mobility gives a mean free path \(v_F\tau\approx68\) nm, longer than the section, so the figure only sets a scale. A section this short is closer to the ballistic lead discussed above. Contact resistance adds to this: a source resistance of 100 Ω·µm drops 0.17 V at \(J_{\max}\). Together with the 0.85 gate control it moves \(V^*\) to 0.74 V, and the current at a 0.5 V swing is then about half of \(J_{\max}\). An equal resistance on the drain side leaves \(V^*\) near 0.74 V but cuts the internal drain bias to 0.18 V, below \(\mu/q\), so the current then saturates at about \(0.92J_{\max}\).

**Bias, temperature and insulator.** At \(U=0\), the drain return flux is \(6\times10^{-7}J_{\max}\). Raising the temperature to 400 K at fixed \(n_s\) changes the bound by 1.6%, but at fixed off-current it raises \(V^*\) from 0.50 to 0.57 V through the term \(kT\ln(J_0/J_{\rm off})\). In the off-state, the channel valence edge lies 0.22 eV below the drain Fermi level, using a rough confined gap of 0.90 eV. In a drain doped like the source, the conduction-band bottom lies 0.20 eV below the Fermi level, so the valence edge is slightly below the lowest drain conduction states. Even if the rough gap were somewhat smaller, the states it faced would be mostly filled. Valence electrons thus find almost no empty states to enter, which suppresses band-to-band tunnelling at this bias. The SiO\(_2\)-equivalent field above the barrier top at exhaustion is 0.97 MV/cm. This is not the largest field in the insulator: a one-dimensional thin-body estimate gives 3 to 4 MV/cm at a gate edge in the off-state. Both lie below a rough breakdown scale of 10 MV/cm.

## Comparison with the real case

The chosen mass and body thickness lie in the range considered for scaled InGaAs transistors. The 1.2 nm thickness defines \(C\) without the density-of-states capacitance, which the model adds in series, whereas a thickness extracted from measured capacitance already contains it. For a single gate this value is aggressive: charge centred in a 7 nm body takes up about 1 nm of it. The charge term scales with this thickness, so 1.8 nm gives \(V^*=0.56\) V and 2.2 nm gives 0.60 V. With an ideal gate and a pinned source the estimate places exhaustion near a 0.5 V gate swing. Weaker gate control, series resistance, higher temperature and a floating lead each push it later, to between 0.56 and 0.82 V in the parabolic cases above. Nonparabolicity pulls the other way: with it, a gate control of 0.85 alone gives \(V^*\) of 0.50 to 0.53 V. Whether a source of this density limits a 0.5 V device therefore depends on the band shape as well as on gate control and series resistance. Real sources may be thicker or more heavily doped outside the channel, and gate overlap can raise their density near the barrier. Both can delay exhaustion. The assumption that real devices strain most is the equilibrium, pinned source: a single drift correction raises the forward flux by a factor of 1.6, and a neutral ballistic lead raises it by 2.8 for a parabolic single valley, or by 2.0 to 2.5 once L valleys or nonparabolicity are included. Nonparabolicity lowers it by 17 to 30% and lowers the exhaustion swing to between 0.44 and 0.47 V. The value 1.7 mA/µm is thus a model reference with an uncertainty set by the source, not a predicted device current. The same holds for the transconductance of 8 mS/µm: the best measured InGaAs transistors at this bias and off-current reach roughly a third of this current and less than half of this transconductance.

## Computed values

```
Mass (rough): 0.05 m0
Temperature: 300 K
Body thickness: 7 nm
Source doping: 6e+18 cm^-3
Capacitance-equivalent thickness: 1.2 nm
Drain bias: 0.5 V
Off-current: 100 nA/um
Source density n_s: 4.2e+12 cm^-2
Density of states N: 2.089e+13 cm^-2/eV
Thermal energy kT: 0.02585 eV
Fermi level above source bottom: 0.2011 eV
Reduced Fermi level eta: 7.778
Flux unit J0: 0.1041 mA/um
F_1/2(eta): 16.66
F_-1/2(eta): 3.123
Bound J_max: 1.734 mA/um
Zero-temperature bound: 1.698 mA/um
Fermi velocity: 1.189e+08 cm/s
J_max/(q n_s): 2.576e+07 cm/s
Gate capacitance C: 2.878 uF/cm^2
Off-state barrier U_off: 0.3807 eV
Charge term q(n_s/2-n_off)/C: 0.1169 V
Exhaustion swing V*: 0.4976 V
Transconductance just below V*: 7.952 mS/um
Current at V*-0.10 V: 1.007 mA/um
Current at V*-0.05 V: 1.353 mA/um
Current at V*+0.05 V: 1.734 mA/um
Channel below source at V*+0.05 V: 0.1146 eV
Lower fold voltage: 0.4797 V
Fold width: 17.85 mV
Channel drop on other branch at V*: 0.0509 eV
n_s for 0.4 V swing: 2.913e+12; estimate 2.911e+12 cm^-2
n_s for 0.5 V swing: 4.232e+12; estimate 4.231e+12 cm^-2
n_s for 0.6 V swing: 5.552e+12; estimate 5.552e+12 cm^-2
Wave model gate length: 20 nm
Wave model edge length: 4 nm
Wave J/J_max, U=+0.1 eV: 0.3816
Wave J/J_max, U=+0.0 eV: 0.9828
Wave J/J_max, U=-0.1 eV: 0.9837
Wave J/J_max, U=-0.2 eV: 0.9830
Off-state wave/classical current: 1.152
Nonparabolic J/J_max (1/eV, rough): 0.8265
Second-subband density/n_s: 5.648e-06
Bulk L-valley offset (rough): 0.5 eV
L-valley mass (rough): 0.25 m0
L-valley spin-valley degeneracy: 8
L-valley density/n_s (rough): 0.009248
Drifting-source forward flux/J_max: 1.568
Floating-source flux/J_max: 2.785
Source mobility (rough): 2000 cm2/Vs
Voltage drop in 20 nm source: 25.76 mV
V* with gate control 0.85: 0.5648 V
Drain return flux/J_max at U=0: 5.711e-07
J_max at 400 K/J_max at 300 K: 1.016
Bulk gap (rough): 0.75 eV
Confined gap (rough): 0.9035 eV
Off-state band-to-band window: -0.2239 eV
SiO2-equivalent field at V*: 0.9744 MV/cm
```
